# Steady Temperature of a Multilayer Die from Cosine Modes and Admittances: verification in Python

```python
# Steady heat flow in a laterally uniform multilayer die with adiabatic side walls.
# Result under test: each cosine mode has source-plane rise q/(Y_up + Y_down), where
# Y = outward heat flux / temperature rise is carried through layers by a positive
# recursion; an alias-summed DCT-II kernel then gives exact cell-average temperatures,
# and the normal flux is continuous at every source-free interface.
# A layer is (thickness, lateral conductivity, vertical conductivity, contact
# resistance at its face away from the source). Stacks are ordered outward from the
# source. kappa is the lateral wavenumber. SI units are used inside the program.
import numpy as np
import mpmath as mp
from scipy import sparse
from scipy.fft import dctn, idctn
from scipy.constants import Stefan_Boltzmann


def layer_terms(layer, kappa):
    """Return c*tanh, tanh/c and sech for one layer, c = characteristic admittance."""
    thickness, k_lateral, k_vertical, _ = layer
    x = np.sqrt(k_lateral / k_vertical) * kappa * thickness
    decay = np.exp(-x)
    tanh = -np.expm1(-2 * x) / (1 + decay**2)
    tanh_over_x = np.divide(tanh, x, out=np.ones_like(x), where=x > 0)
    slab = k_vertical / thickness
    return slab * x * tanh, tanh_over_x / slab, 2 * decay / (1 + decay**2)


def look_outward(stack, h_end, kappa):
    """Admittance seen from the source, and temperature ratios for the way back."""
    admittance = np.full_like(kappa, h_end)
    ratios = []
    for layer in reversed(stack):
        contact = 1 / (1 + layer[3] * admittance)
        far_admittance = admittance * contact
        c_tanh, tanh_over_c, sech = layer_terms(layer, kappa)
        denominator = 1 + far_admittance * tanh_over_c
        ratios.append((sech / denominator, contact))
        admittance = (far_admittance + c_tanh) / denominator
    return admittance, ratios[::-1]


def face_temperatures(source_temperature, ratios):
    """Temperatures at near and far faces of each layer."""
    faces, near = [], source_temperature
    for across, contact in ratios:
        far = near * across
        faces.append((near, far))
        near = far * contact
    return faces


def solve_modes(up, h_up, down, h_down, kappa):
    """Face temperatures for a unit source flux in each mode."""
    y_up, ratios_up = look_outward(up, h_up, kappa)
    y_down, ratios_down = look_outward(down, h_down, kappa)
    source = 1 / (y_up + y_down)
    return face_temperatures(source, ratios_up), face_temperatures(source, ratios_down)


def cell_kernels(up, h_up, down, h_down, size, cells, aliases):
    """DCT-II kernels for all lower-stack faces, followed by the upper outer face."""
    m = np.arange(cells[0])[:, None]
    n = np.arange(cells[1])[None, :]
    total = None
    for p in range(-aliases[0], aliases[0] + 1):
        for r in range(-aliases[1], aliases[1] + 1):
            mx, ny = np.abs(m + 2 * cells[0] * p), np.abs(n + 2 * cells[1] * r)
            kappa = np.pi * np.hypot(mx / size[0], ny / size[1])
            weight = (np.sinc(mx / (2 * cells[0])) * np.sinc(ny / (2 * cells[1])))**2
            faces_up, faces_down = solve_modes(up, h_up, down, h_down, kappa)
            planes = [face for pair in faces_down for face in pair]
            planes.append(faces_up[-1][1])
            if total is None:
                total = [np.zeros(cells) for _ in planes]
            for kernel, plane in zip(total, planes):
                kernel += weight * plane
    return total


def temperature_maps(up, h_up, down, h_down, size, flux, aliases):
    transformed = dctn(flux, type=2)
    kernels = cell_kernels(up, h_up, down, h_down, size, flux.shape, aliases)
    return [idctn(kernel * transformed, type=2) for kernel in kernels]


def fourier_fluxes(layer, near, far, kappa):
    """Outward fluxes at both faces, obtained from face temperatures alone."""
    thickness, k_lateral, k_vertical, _ = layer
    x = np.sqrt(k_lateral / k_vertical) * kappa * thickness
    x_csch = np.divide(2 * x * np.exp(-x), -np.expm1(-2 * x),
                       out=np.ones_like(x), where=x > 0)
    common = (near - far) * x_csch
    bend = x * np.tanh(x / 2)
    slab = k_vertical / thickness
    return slab * (common + near * bend), slab * (common - far * bend)


def conservation_residual(stack, h_end, faces, kappa):
    """Largest relative flux mismatch over interfaces and outer film, per mode."""
    fluxes = [fourier_fluxes(layer, *face, kappa) for layer, face in zip(stack, faces)]
    worst = np.abs(fluxes[-1][1] / (h_end * faces[-1][1]) - 1)
    for upper, lower in zip(fluxes[:-1], fluxes[1:]):
        worst = np.maximum(worst, np.abs(upper[1] / lower[0] - 1))
    return worst, fluxes


def conjugate_gradient(matrix, rhs):
    inverse_diagonal = 1 / matrix.diagonal()
    solution, residual = np.zeros_like(rhs), rhs.copy()
    z = inverse_diagonal * residual
    direction, rz = z.copy(), residual @ z
    for _ in range(5000):
        image = matrix @ direction
        step = rz / (direction @ image)
        solution += step * direction
        residual -= step * image
        if np.linalg.norm(residual) < 1e-10 * np.linalg.norm(rhs):
            return solution
        z = inverse_diagonal * residual
        rz_new = residual @ z
        direction = z + (rz_new / rz) * direction
        rz = rz_new
    raise RuntimeError("conjugate gradients did not converge")


def finite_volume(up_layer, h_up, down, h_down, flux, refine):
    """Three-dimensional reference on unit-size output cells; one layer above source."""
    step = 1 / refine
    layers = [up_layer, *down]
    counts = [int(round(layer[0] * refine)) for layer in layers]
    k_lateral = np.repeat([layer[1] for layer in layers], counts)
    k_vertical = np.repeat([layer[2] for layer in layers], counts)
    resistance = step / 2 * (1 / k_vertical[:-1] + 1 / k_vertical[1:])
    for layer, end in zip(layers[:-1], np.cumsum(counts)[:-1] - 1):
        resistance[end] += layer[3]
    g = 1 / resistance
    diagonal = np.zeros(len(k_vertical))
    diagonal[:-1] += g
    diagonal[1:] += g
    diagonal[0] += 1 / (1 / h_up + step / (2 * k_vertical[0]))
    diagonal[-1] += 1 / (1 / h_down + step / (2 * k_vertical[-1]))
    vertical = sparse.diags([-g, diagonal, -g], [-1, 0, 1])

    def insulated_line(number):
        main = np.full(number, 2.0)
        main[[0, -1]] = 1.0
        side = -np.ones(number - 1)
        return sparse.diags([side, main, side], [-1, 0, 1])

    nx, ny = flux.shape[0] * refine, flux.shape[1] * refine
    lateral = (sparse.kron(insulated_line(nx), sparse.identity(ny))
               + sparse.kron(sparse.identity(nx), insulated_line(ny)))
    matrix = (step * sparse.kron(sparse.diags(k_lateral), lateral)
              + step**2 * sparse.kron(vertical, sparse.identity(nx * ny))).tocsr()
    fine_flux = np.kron(flux, np.ones((refine, refine)))
    below = counts[0]
    g_up, g_down = 2 * k_vertical[below - 1] / step, 2 * k_vertical[below] / step
    rhs = np.zeros((len(k_vertical), nx, ny))
    rhs[below - 1] = fine_flux * step**2 * g_up / (g_up + g_down)
    rhs[below] = fine_flux * step**2 * g_down / (g_up + g_down)
    field = conjugate_gradient(matrix, rhs.ravel()).reshape(rhs.shape)
    source = (fine_flux + g_up * field[below - 1] + g_down * field[below]) / (g_up + g_down)
    g_base = 2 * k_vertical[-1] / step
    base = field[-1] * g_base / (g_base + h_down)
    shape = (flux.shape[0], refine, flux.shape[1], refine)
    return source.reshape(shape).mean((1, 3)), base.reshape(shape).mean((1, 3))


def high_precision_faces(up, h_up, down, h_down, kappa):
    """Global boundary-value solution with unscaled hyperbolic functions, 150 digits."""
    mp.mp.dps = 150
    layers = [*down, *up]
    first_up, number = len(down), len(layers)
    gamma = [mp.sqrt(mp.mpf(q[1]) / mp.mpf(q[2])) * mp.mpf(kappa) for q in layers]
    c = [mp.mpf(q[2]) * g for q, g in zip(layers, gamma)]
    cosh = [mp.cosh(g * mp.mpf(q[0])) for q, g in zip(layers, gamma)]
    sinh = [mp.sinh(g * mp.mpf(q[0])) for q, g in zip(layers, gamma)]
    matrix, rhs = mp.zeros(2 * number), mp.zeros(2 * number, 1)
    matrix[0, 0], matrix[0, 2 * first_up] = 1, -1
    matrix[1, 1], matrix[1, 2 * first_up + 1] = -c[0], -c[first_up]
    rhs[1] = 1
    row = 2
    for first, last, h in ((0, first_up - 1, h_down), (first_up, number - 1, h_up)):
        for j in range(first, last + 1):
            if j < last:
                resistance = mp.mpf(layers[j][3])
                matrix[row, 2*j] = -c[j] * sinh[j]
                matrix[row, 2*j + 1] = -c[j] * cosh[j]
                matrix[row, 2*j + 3] = c[j + 1]
                matrix[row + 1, 2*j] = cosh[j] + resistance * c[j] * sinh[j]
                matrix[row + 1, 2*j + 1] = sinh[j] + resistance * c[j] * cosh[j]
                matrix[row + 1, 2*j + 2] = -1
                row += 2
            else:
                matrix[row, 2*j] = -c[j] * sinh[j] - h * cosh[j]
                matrix[row, 2*j + 1] = -c[j] * cosh[j] - h * sinh[j]
                row += 1
    a = mp.lu_solve(matrix, rhs)
    return [(float(a[2*j]), float(a[2*j] * cosh[j] + a[2*j + 1] * sinh[j]))
            for j in range(number)]


# Finite-volume comparison in dimensionless units.
test_up = [(1.0, 1.5, 1.0, 0.0)]
test_down = [(2.0, 2.0, 1.0, 0.4), (3.0, 1.0, 0.6, 0.0)]
test_h_up, test_h_down = 0.1, 0.7
test_flux = np.zeros((12, 8))
test_flux[3:6, 2:4] = 1.0
coarse = finite_volume(test_up[0], test_h_up, test_down, test_h_down, test_flux, 4)
fine = finite_volume(test_up[0], test_h_up, test_down, test_h_down, test_flux, 6)
reference = [(36 * f - 16 * g) / 20 for f, g in zip(fine, coarse)]
test_maps = temperature_maps(test_up, test_h_up, test_down, test_h_down,
                             (12.0, 8.0), test_flux, (20, 20))
fv_source_error = np.max(np.abs(reference[0] - test_maps[0])) / test_maps[0].max()
fv_base_error = np.max(np.abs(reference[1] - test_maps[-2])) / test_maps[-2].max()
# Flux jumps at source edges leave a small error after second-order extrapolation.
assert fv_source_error < 5e-3
assert fv_base_error < 2e-3
fv_power = test_h_down * fine[1].sum()
zero = np.array([0.0])
test_y_up = look_outward(test_up, test_h_up, zero)[0][0]
test_y_down = look_outward(test_down, test_h_down, zero)[0][0]
split_power = test_flux.sum() * test_y_down / (test_y_up + test_y_down)
assert abs(fv_power / split_power - 1) < 1e-5

# Round parameters in the regime of a radio-frequency GaN transistor on SiC.
um = 1e-6
sink_temperature = 300.0
size, cells = (512 * um, 512 * um), (1024, 64)
area = size[0] * size[1]
cell_area = area / (cells[0] * cells[1])
h_top, h_base = 10.0, 3e5
passivation = [(0.2 * um, 2.0, 2.0, 0.0)]
gan = (1.5 * um, 150.0, 150.0, 2e-8)
sic = (100 * um, 450.0, 350.0, 0.0)
attach = (25 * um, 60.0, 60.0, 0.0)
stack = [gan, sic, attach]
line_power = 5000.0
strip_length = size[0] / cells[0]
finger_width, finger_count, pitch = 128 * um, 8, 32 * um
finger_cells = [int(round(cells[0] / 2 + (i - 3.5) * pitch / strip_length))
                for i in range(finger_count)]
flux = np.zeros(cells)
half_width_cells = int(round(finger_width / size[1] * cells[1] / 2))
flux[finger_cells, cells[1]//2 - half_width_cells:cells[1]//2 + half_width_cells] = (
    line_power / strip_length)
power = flux.sum() * cell_area
assert abs(power / (line_power * finger_width * finger_count) - 1) < 1e-12

# High-precision check and the two distinct failures of transfer matrices.
mode_errors = []
for test_kappa in (np.pi / size[0], 5e5):
    k = np.array([test_kappa])
    faces_up, faces_down = solve_modes(passivation, h_top, stack, h_base, k)
    exact_faces = high_precision_faces(passivation, h_top, stack, h_base, test_kappa)
    found = np.array([[near[0], far[0]] for near, far in faces_down + faces_up])
    mode_errors.append(np.max(np.abs(found / np.array(exact_faces) - 1)))
assert max(mode_errors) < 1e-11

theta = faces_down[0][0][0]
heat = look_outward(stack, h_base, k)[0][0] * theta
for thickness, kl, kv, contact in stack:
    g = np.sqrt(kl / kv) * test_kappa
    theta, heat = (theta * np.cosh(g * thickness) - heat * np.sinh(g * thickness) / (kv * g),
                   heat * np.cosh(g * thickness) - kv * g * theta * np.sinh(g * thickness))
    theta -= contact * heat
marching_error = abs(theta / exact_faces[len(stack) - 1][1] - 1)
assert marching_error > 0.5

m = np.arange(cells[0])[:, None]
n = np.arange(cells[1])[None, :]
all_kappa = (np.pi * np.hypot(m / size[0], n / size[1])).ravel()
steepest = all_kappa.max()
largest_exponent = sum(steepest * d * np.sqrt(kl / kv) for d, kl, kv, _ in stack)
with np.errstate(over="ignore", invalid="ignore"):
    product = np.eye(2)
    for d, kl, kv, contact in stack:
        g = steepest * np.sqrt(kl / kv)
        layer_matrix = np.array([[np.cosh(g*d), np.sinh(g*d) / (kv*g)],
                                 [kv*g*np.sinh(g*d), np.cosh(g*d)]])
        product = product @ layer_matrix @ np.array([[1.0, contact], [0.0, 1.0]])
    assert not np.all(np.isfinite(product))
assert np.all(np.isfinite(look_outward(stack, h_base, all_kappa)[0]))

# A relative change at the base must never be amplified at the source.
change = (look_outward(stack, 1.01 * h_base, all_kappa)[0]
          / look_outward(stack, h_base, all_kappa)[0])
assert change.min() > 1 - 1e-13 and change.max() < 1.01 + 1e-13

# Audit every mode whose base temperature is safely above floating-point underflow.
faces_up, faces_down = solve_modes(passivation, h_top, stack, h_base, all_kappa)
safe = faces_down[-1][1] > 1e-250
audit_kappa = all_kappa[safe]
faces_up, faces_down = solve_modes(passivation, h_top, stack, h_base, audit_kappa)
down_residual, down_fluxes = conservation_residual(stack, h_base, faces_down, audit_kappa)
up_residual, up_fluxes = conservation_residual(passivation, h_top, faces_up, audit_kappa)
source_residual = np.abs(down_fluxes[0][0] + up_fluxes[0][0] - 1)
largest_residual = max(down_residual.max(), up_residual.max(), source_residual.max())
# Subtracting nearly equal face temperatures amplifies rounding in weak outward flow.
assert largest_residual < 1e-8

# Forgetting anisotropy leaves the zero mode right but violates higher-mode continuity.
faulty_stack = [gan, (sic[0], sic[2], sic[2], sic[3]), attach]
fault_kappa = np.array([0.0, np.pi / size[0]])
_, faulty_faces = solve_modes(passivation, h_top, faulty_stack, h_base, fault_kappa)
fault_residual, _ = conservation_residual(stack, h_base, faulty_faces, fault_kappa)
assert fault_residual[0] < 1e-8 and fault_residual[1] > 1e-2


def device_maps(upper=passivation, lower=stack, base_film=h_base, aliases=(3, 2)):
    return temperature_maps(upper, h_top, lower, base_film, size, flux, aliases)


maps = device_maps()
peak_index = np.unravel_index(np.argmax(maps[0]), cells)
peak = maps[0][peak_index]
outer_peak = maps[0][finger_cells[0]].max()
converged_peak = device_maps(aliases=(6, 5))[0].max()
alias_change = abs(converged_peak / peak - 1)
assert alias_change < 3e-3

# Mean temperature drops give the total power crossing each layer.
layer_powers = [area * layer[2] / layer[0] * (maps[2*j] - maps[2*j + 1]).mean()
                for j, layer in enumerate(stack)]
contact_flux = (maps[1] - maps[2]) / gan[3]
contact_power = contact_flux.sum() * cell_area
base_power = h_base * maps[5].sum() * cell_area
top_power = h_top * maps[-1].sum() * cell_area
for crossing in [*layer_powers, contact_power]:
    assert abs(crossing / base_power - 1) < 1e-8
assert abs((base_power + top_power) / power - 1) < 1e-9

# Size neglected effects by separate scenario calculations.
hot_maps, previous_peak = maps, peak
for _ in range(8):
    gan_t = sink_temperature + (hot_maps[0][peak_index] + hot_maps[1][peak_index]) / 2
    sic_t = sink_temperature + (hot_maps[2][peak_index] + hot_maps[3][peak_index]) / 2
    gan_factor = (sink_temperature / gan_t)**1.4
    sic_factor = (sink_temperature / sic_t)**1.3
    hot_stack = [(gan[0], gan[1]*gan_factor, gan[2]*gan_factor, gan[3]),
                 (sic[0], sic[1]*sic_factor, sic[2]*sic_factor, sic[3]), attach]
    hot_maps = device_maps(lower=hot_stack)
    hot_peak = hot_maps[0][peak_index]
    last_change, previous_peak = abs(hot_peak - previous_peak), hot_peak
assert last_change < 0.5
near_source = [(0.5*um, gan[1]/2, gan[2]/2, 0.0),
               (gan[0] - 0.5*um, gan[1], gan[2], gan[3]), sic, attach]
near_source_peak = device_maps(lower=near_source)[0].max()
metal_peak = device_maps(upper=[(1*um, 300.0, 300.0, 0.0)])[0].max()
weak_base_peak = device_maps(base_film=h_base / 2)[0].max()
side_area = 2 * (size[0] + size[1]) * sum(layer[0] for layer in stack)
side_loss = h_top * side_area * maps[0].mean()
t_hot = sink_temperature + peak
radiation_h = (Stefan_Boltzmann * (t_hot**2 + sink_temperature**2)
               * (t_hot + sink_temperature))

print(f"Finite-volume source-map difference / peak: {fv_source_error:.2e}")
print(f"Finite-volume base-map difference / peak: {fv_base_error:.2e}")
print(f"Finite-volume power split, relative difference: {abs(fv_power/split_power-1):.1e}")
print(f"High-precision face temperature, largest relative error: {max(mode_errors):.1e}")
print(f"Wavenumber of steep test mode: {test_kappa*um:.3f} 1/um")
print(f"Outward marching relative error in that mode: {marching_error:.1e}")
print(f"Largest total layer exponent: {largest_exponent:.1f}")
print(f"Logarithm of largest double: {np.log(np.finfo(float).max):.1f}")
print(f"Modes in base grid: {all_kappa.size}; modes audited: {audit_kappa.size}")
print(f"Largest relative flux residual: {largest_residual:.1e}")
print(f"Fault residual, zero mode: {fault_residual[0]:.1e}")
print(f"Fault residual, first lateral mode: {fault_residual[1]:.3f}")
print(f"Die sides: {size[0]/um:.0f} x {size[1]/um:.0f} um")
print(f"Grid cell: {strip_length/um:.2f} x {size[1]/cells[1]/um:.2f} um")
print(f"Fingers: {finger_count}; width {finger_width/um:.0f} um; pitch {pitch/um:.0f} um")
print(f"Heated strip length: {strip_length/um:.2f} um")
for name, layer in zip(("Passivation", "GaN", "SiC", "Die attach"), passivation + stack):
    print(f"{name}: d={layer[0]/um:.1f} um, k_lateral={layer[1]:.0f}, "
          f"k_vertical={layer[2]:.0f} W/(m K)")
print(f"GaN/SiC contact resistance: {gan[3]*1e9:.1f} m2 K/GW")
print(f"Top and base film coefficients: {h_top:.1f}, {h_base:.1e} W/(m2 K)")
print(f"Sink temperature: {sink_temperature:.1f} K")
print(f"Line power: {line_power/1000:.2f} W/mm; total power: {power:.5f} W")
print(f"Peak cell-average rise: {peak:.2f} K; temperature: {t_hot:.2f} K")
print(f"Peak thermal resistance: {peak/power:.3f} K/W")
print(f"Mean source-plane rise: {maps[0].mean():.2f} K")
print(f"Outer-finger peak rise: {outer_peak:.2f} K")
print(f"Rise below hottest cell, GaN bottom: {maps[1][peak_index]:.2f} K")
print(f"Rise below hottest cell, SiC top: {maps[2][peak_index]:.2f} K")
print(f"Rise below hottest cell, SiC bottom: {maps[3][peak_index]:.2f} K")
print(f"Rise below hottest cell, attach bottom: {maps[5][peak_index]:.2f} K")
print(f"Relative peak change with more aliases: {alias_change:.2e}")
for name, crossing in zip(("GaN", "SiC", "die attach"), layer_powers):
    print(f"Power through {name}: {crossing:.8f} W")
print(f"Power through GaN/SiC contact: {contact_power:.8f} W")
print(f"Power to base: {base_power:.8f} W; to top: {top_power*1000:.5f} mW")
print(f"Source flux: {flux.max()/1e9:.3f} GW/m2")
print(f"Largest GaN/SiC contact flux: {contact_flux.max()/1e9:.4f} GW/m2")
print(f"Peak rise with k(T), exponents 1.4 and 1.3: {hot_peak:.2f} K")
print(f"k(T) factors, GaN and SiC: {gan_factor:.3f}, {sic_factor:.3f}")
print(f"Peak rise, k halved in top 0.5 um GaN: {near_source_peak:.2f} K")
print(f"Peak rise, 1 um top metal with k=300 W/(m K): {metal_peak:.2f} K")
print(f"Peak rise, base film coefficient halved: {weak_base_peak:.2f} K")
print(f"Side-wall loss estimate: {side_loss*1000:.4f} mW")
print(f"Black-surface radiation coefficient at peak: {radiation_h:.2f} W/(m2 K)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Finite-volume source-map difference / peak: 2.38e-03
Finite-volume base-map difference / peak: 2.60e-06
Finite-volume power split, relative difference: 2.3e-12
High-precision face temperature, largest relative error: 4.3e-15
Wavenumber of steep test mode: 0.500 1/um
Outward marching relative error in that mode: 1.1e+45
Largest total layer exponent: 879.8
Logarithm of largest double: 709.8
Modes in base grid: 65536; modes audited: 41263
Largest relative flux residual: 5.3e-10
Fault residual, zero mode: 5.9e-14
Fault residual, first lateral mode: 0.606
Die sides: 512 x 512 um
Grid cell: 0.50 x 8.00 um
Fingers: 8; width 128 um; pitch 32 um
Heated strip length: 0.50 um
Passivation: d=0.2 um, k_lateral=2, k_vertical=2 W/(m K)
GaN: d=1.5 um, k_lateral=150, k_vertical=150 W/(m K)
SiC: d=100.0 um, k_lateral=450, k_vertical=350 W/(m K)
Die attach: d=25.0 um, k_lateral=60, k_vertical=60 W/(m K)
GaN/SiC contact resistance: 20.0 m2 K/GW
Top and base film coefficients: 10.0, 3.0e+05 W/(m2 K)
Sink temperature: 300.0 K
Line power: 5.00 W/mm; total power: 5.12000 W
Peak cell-average rise: 149.78 K; temperature: 449.78 K
Peak thermal resistance: 29.253 K/W
Mean source-plane rise: 79.41 K
Outer-finger peak rise: 141.81 K
Rise below hottest cell, GaN bottom: 123.32 K
Rise below hottest cell, SiC top: 107.89 K
Rise below hottest cell, SiC bottom: 81.21 K
Rise below hottest cell, attach bottom: 71.77 K
Relative peak change with more aliases: 1.04e-04
Power through GaN: 5.11979184 W
Power through SiC: 5.11979184 W
Power through die attach: 5.11979184 W
Power through GaN/SiC contact: 5.11979184 W
Power to base: 5.11979184 W; to top: 0.20816 mW
Source flux: 10.000 GW/m2
Largest GaN/SiC contact flux: 0.7713 GW/m2
Peak rise with k(T), exponents 1.4 and 1.3: 194.62 K
k(T) factors, GaN and SiC: 0.534, 0.677
Peak rise, k halved in top 0.5 um GaN: 171.18 K
Peak rise, 1 um top metal with k=300 W/(m K): 127.82 K
Peak rise, base film coefficient halved: 214.95 K
Side-wall loss estimate: 0.2057 mW
Black-surface radiation coefficient at peak: 12.43 W/(m2 K)
ALL CHECKS PASSED
```
